# Does lower damping always speed up spin-torque switching?: test program

```python
"""
Spin-torque switching of a perpendicular macrospin: what lower damping does.

Result under test: the time to go from cos(theta)=u0 to cos(theta)=u1 is
  t = (1+alpha^2)/(alpha*gamma*Bk) * [F(u0)-F(u1)],
  F(u) = -ln(1-u)/(2(i-1)) + ln(1+u)/(2(i+1)) + ln(i-u)/(i^2-1),
so, without thermal noise and above threshold, lower damping is slower at
fixed i (alpha<1), and faster at fixed current if the end point is no closer
to -z than the start is to +z.

alpha: Gilbert damping; gamma: gyromagnetic ratio; Bk: anisotropy field;
i = I/Ic: current over critical current; theta: angle from the easy axis +z;
b: spin-torque field; barrier: energy barrier over kT.
Reduced time is gamma*Bk*t and reduced fields are in units of Bk.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import jnp_zeros

GAMMA = const.physical_constants["electron gyromag. ratio"][0]
HBAR, E_CHARGE, K_B = const.hbar, const.e, const.k

# ---------- rough typical parameters of a CoFeB/MgO-type junction ----------
diameter, thickness = 20e-9, 2e-9          # m
magnetization, b_k = 1.0e6, 0.5            # A/m, T
polarization, temperature = 0.6, 300.0     # -, K
resistance_area = 3e-12                    # ohm m^2, parallel state
exchange_stiffness = 1.5e-11               # J/m
lead_conductivity, lead_length = 20.0, 30e-9   # W/(m K), m

area = np.pi * diameter**2 / 4
moment = magnetization * area * thickness
barrier_energy = moment * b_k / 2
barrier = barrier_energy / (K_B * temperature)
efficiency = polarization / (1 + polarization**2)
theta0 = 1 / np.sqrt(barrier)              # thermal rms angle, harmonic approximation
u_start = np.cos(theta0)
time_unit = 1 / (GAMMA * b_k)


def critical_current(alpha):
    return 4 * E_CHARGE * alpha * barrier_energy / (HBAR * efficiency)


def torque_field(current):
    """Spin angular momentum delivered per second, divided by the moment."""
    electrons_per_second = current / E_CHARGE
    return electrons_per_second * efficiency * (HBAR / 2) / moment


def formula_time(alpha, ratio, u0, u1=0.0):
    def primitive(u):
        return (-np.log(1 - u) / (2 * (ratio - 1))
                + np.log(1 + u) / (2 * (ratio + 1))
                + np.log(ratio - u) / (ratio**2 - 1))
    return (1 + alpha**2) / alpha * (primitive(u0) - primitive(u1))


def gilbert_rhs(alpha, b):
    """Unreduced Gilbert equation, solved as a linear system for dm/dt."""
    z_axis = np.array([0.0, 0.0, 1.0])

    def rhs(_, m):
        cross = np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]],
                          [-m[1], m[0], 0]])
        m_cross_z = cross @ z_axis
        torque = -m[2] * m_cross_z + b * (cross @ m_cross_z)
        return np.linalg.solve(np.eye(3) - alpha * cross, torque)
    return rhs


def integrated_time(alpha, b, angle, u1=0.0):
    def crossing(_, m):
        return m[2] - u1
    crossing.terminal = True
    crossing.direction = -1
    start = [np.sin(angle), 0.0, np.cos(angle)]
    run = solve_ivp(gilbert_rhs(alpha, b), (0, 5000), start, method="DOP853",
                    rtol=1e-8, atol=1e-10, events=crossing)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0]


# ---------- threshold and small-angle growth rate ----------
for ratio in (0.0, 0.98, 1.02, 1.4):
    alpha, angle, duration = 0.05, 1e-3, 20.0
    run = solve_ivp(gilbert_rhs(alpha, ratio * alpha), (0, duration),
                    [np.sin(angle), 0.0, np.cos(angle)], method="DOP853",
                    rtol=1e-10, atol=1e-13)
    growth = np.log(np.hypot(run.y[0, -1], run.y[1, -1]) / np.sin(angle))
    expected = alpha * (ratio - 1) / (1 + alpha**2) * duration
    assert abs(growth - expected) < 1e-5

# ---------- the three cases ----------
alpha_high, alpha_low, ratio_ref = 0.010, 0.005, 1.4
current_ref = ratio_ref * critical_current(alpha_high)
alphas = np.array([alpha_high, alpha_low, alpha_low])
currents = np.array([current_ref, current_ref,
                     ratio_ref * critical_current(alpha_low)])
ratios = currents / critical_current(alphas)
drives = torque_field(currents)
dampings = alphas * b_k
times_formula = np.array([formula_time(a, r, u_start)
                          for a, r in zip(alphas, ratios)]) * time_unit
times_llg = np.array([integrated_time(a, b / b_k, theta0)
                      for a, b in zip(alphas, drives)]) * time_unit
assert np.allclose(times_llg, times_formula, rtol=1e-5)
assert times_llg[1] < times_llg[0] < times_llg[2]

mirror_time = integrated_time(alpha_high, drives[0] / b_k, theta0, -u_start)
assert np.isclose(mirror_time,
                  formula_time(alpha_high, ratio_ref, u_start, -u_start),
                  rtol=1e-5)


def small_angle_time(alpha, ratio, angle):
    bracket = np.log(2 / angle) - np.log(2 * ratio / (ratio - 1)) / (ratio + 1)
    return (1 + alpha**2) / (alpha * (ratio - 1)) * bracket


times_small = np.array([small_angle_time(a, r, theta0)
                        for a, r in zip(alphas, ratios)]) * time_unit
assert np.allclose(times_small, times_formula, rtol=0.02)
assert np.isclose(small_angle_time(0.01, 1.4, 0.01),
                  formula_time(0.01, 1.4, np.cos(0.01)), rtol=1e-4)

# ---------- fixed ratio at large damping, from the full equation ----------
t_03, t_06, t_1, t_2 = [integrated_time(a, 1.4 * a, theta0)
                        for a in (0.3, 0.6, 1.0, 2.0)]
assert np.isclose(t_03 / t_06, (1.09 / 0.3) / (1.36 / 0.6), rtol=1e-5)
assert t_03 > t_06 > t_1 and t_2 > t_1

# ---------- fixed current: monotonic in damping, small and large ----------
for b in (0.007, 0.5, 2.0):
    scan = np.linspace(0.02, 0.98, 60) * b
    for u_end in (0.0, -0.5, -u_start):
        scan_times = [formula_time(a, b / a, u_start, u_end) for a in scan]
        assert np.all(np.diff(scan_times) > 0)
floor_time = np.arctanh(u_start) / (drives[0] / b_k)
assert np.isclose(formula_time(1e-5, drives[0] / b_k / 1e-5, u_start),
                  floor_time, rtol=2e-3)

# Counterexample: end point demanded far closer to -z than the start is to +z
u_deep, b_strong = -np.cos(1e-3), 10 * alpha_high
deep_high = integrated_time(alpha_high, b_strong, theta0, u_deep) * time_unit
deep_low = integrated_time(alpha_low, b_strong, theta0, u_deep) * time_unit
assert deep_low > deep_high

# ---------- charge and energy ----------
charges = currents * times_llg
resistance = resistance_area / area
energies = currents**2 * resistance * times_llg
assert np.isclose(charges[2] / charges[0], 1, rtol=2e-4)
assert np.isclose(energies[2] / energies[0], 0.5, rtol=2e-4)

# ---------- thermal noise: mean first passage to the equator ----------
nodes, weights = np.polynomial.legendre.leggauss(200)
nodes, weights = (nodes + 1) / 2, weights / 2


def thermal_mean_times(alpha, ratio):
    """Boltzmann start in the upper well; returns (with, without) pulse noise."""
    y = nodes[:, None]
    z = y + (1 - y) * nodes[None, :]
    tail = (1 - nodes) * (np.exp(barrier * (z**2 - 1)) @ weights)
    start_above = tail / (weights @ np.exp(barrier * (nodes**2 - 1)))
    potential = lambda u: barrier * (2 * ratio * u - u**2)
    inner = np.exp(potential(y) - potential(z)) @ weights
    diffusion = alpha / (2 * barrier * (1 + alpha**2))
    noisy = weights @ (start_above * inner / (1 + nodes)) / diffusion
    slowness = (1 + alpha**2) / alpha / ((1 - nodes**2) * (ratio - nodes))
    return noisy, weights @ (start_above * slowness)


def cross_product(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1], a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def simulated_times(alpha, ratio, count, rng, step=0.05):
    """Stochastic three-dimensional trajectories (Heun, Stratonovich)."""
    grid = np.linspace(0, 1, 20001)
    cumulative = np.cumsum(np.exp(barrier * (grid**2 - 1)))
    u = np.interp(rng.random(count), cumulative / cumulative[-1], grid)
    phi = 2 * np.pi * rng.random(count)
    s = np.sqrt(1 - u**2)
    m = np.array([s * np.cos(phi), s * np.sin(phi), u])
    noise_size = np.sqrt(alpha / (barrier * step))
    b = ratio * alpha

    def velocity(m, noise):
        field = noise.copy()
        field[2] += m[2]
        torque = -cross_product(m, field) + b * m * m[2]
        torque[2] -= b
        return (torque + alpha * cross_product(m, torque)) / (1 + alpha**2)

    passed, now = [], 0.0
    while m.shape[1] > 0 and now < 2000:
        noise = noise_size * rng.standard_normal(m.shape)
        first = velocity(m, noise)
        second = velocity(m + step * first, noise)
        m = m + step / 2 * (first + second)
        m /= np.sqrt((m * m).sum(axis=0))
        now += step
        below = m[2] <= 0
        if below.any():
            passed += [now - step / 2] * int(below.sum())
            m = m[:, ~below]
    assert len(passed) == count
    return np.array(passed)


rng = np.random.default_rng(7)
noise_checks = []
for alpha in (0.05, 0.10):
    sample = simulated_times(alpha, ratio_ref, 3000, rng)
    error = sample.std() / np.sqrt(sample.size)
    predicted = thermal_mean_times(alpha, ratio_ref)[0]
    assert abs(sample.mean() - predicted) < 4 * error
    noise_checks.append((alpha, sample.mean(), error, predicted))

thermal = np.array([thermal_mean_times(a, r)
                    for a, r in zip(alphas, ratios)]) * time_unit
assert thermal[1, 0] < thermal[0, 0] < thermal[2, 0]

# ---------- other neglected effects ----------


def time_with_angular_efficiency(alpha, ratio):
    p2 = polarization**2
    slowness = lambda u: 1 / ((1 - u**2)
                              * (ratio * (1 + p2) / (1 + p2 * u) - u))
    return (1 + alpha**2) / alpha * quad(slowness, 0, u_start)[0]


times_angular = np.array([time_with_angular_efficiency(a, r)
                          for a, r in zip(alphas, ratios)]) * time_unit
assert times_angular[1] < times_angular[0] < times_angular[2]

wave_number = jnp_zeros(1, 1)[0] / (diameter / 2)
exchange_field = 2 * exchange_stiffness * wave_number**2 / magnetization
nonuniform_ratio = 1 + exchange_field / b_k
voltages = currents * resistance
tmr = 2 * polarization**2 / (1 - polarization**2)
thermal_resistance = (lead_length / (lead_conductivity * area)
                      + 1 / (2 * lead_conductivity * diameter)) / 2
heating = currents * voltages * thermal_resistance


def show(label, values, digits=3):
    print(label + ": " + ", ".join(f"{v:.{digits}f}" for v in
                                   np.atleast_1d(values)))


show("diameter, thickness (nm)", [diameter * 1e9, thickness * 1e9], 1)
show("magnetization (kA/m)", magnetization / 1e3, 0)
show("anisotropy field (mT)", b_k * 1e3, 0)
show("temperature (K)", temperature, 0)
show("polarization, efficiency", [polarization, efficiency], 4)
show("gamma (1e11 rad/(s T))", GAMMA / 1e11, 4)
show("barrier (eV)", barrier_energy / E_CHARGE, 4)
show("barrier / kT", barrier, 2)
show("start angle (deg)", np.degrees(theta0), 2)
show("time unit 1/(gamma Bk) (ps)", time_unit * 1e12, 3)
print("Cases A, B, C = reference, same current, same ratio")
show("damping A, B, C", alphas)
show("critical current A, B, C (uA)", critical_current(alphas) * 1e6, 2)
show("current A, B, C (uA)", currents * 1e6, 2)
show("I/Ic A, B, C", ratios, 2)
show("current density A, B, C (MA/cm2)", currents / area / 1e10, 2)
show("torque field b A, B, C (mT)", drives * 1e3, 2)
show("damping field alpha*Bk A, B, C (mT)", dampings * 1e3, 2)
show("net field A, B, C (mT)", (drives - dampings) * 1e3, 2)
show("time, full equation A, B, C (ns)", times_llg * 1e9, 4)
show("time, closed form A, B, C (ns)", times_formula * 1e9, 4)
show("time, small-angle form A, B, C (ns)", times_small * 1e9, 4)
show("time ratios B/A, C/A", times_llg[1:] / times_llg[0], 4)
show("charge A, B, C (fC)", charges * 1e15, 2)
show("energy at parallel resistance A, B, C (fJ)", energies * 1e15, 2)
show("zero-damping floor at current of A (ns)", floor_time * time_unit * 1e9, 4)
print("Scan: damping, time at current of A (ns), time at I/Ic of A (ns)")
for a in (0.0025, 0.005, 0.0075, 0.010, 0.013):
    fixed_current = formula_time(a, ratio_ref * alpha_high / a, u_start)
    fixed_ratio = formula_time(a, ratio_ref, u_start)
    print(f"  {a:.4f}, {fixed_current * time_unit * 1e9:.3f}, "
          f"{fixed_ratio * time_unit * 1e9:.3f}")
show("deep end point: distance from -z (rad)", 1e-3, 4)
show("deep end point: torque field (mT)", b_strong * b_k * 1e3, 1)
show("deep end point: time at damping 0.010, 0.005 (ns)",
     [deep_high * 1e9, deep_low * 1e9], 4)
print("Noise test: damping, simulated mean, std error, formula (reduced time)")
for row in noise_checks:
    print("  " + ", ".join(f"{v:.2f}" for v in row))
show("thermal mean, noise in pulse A, B, C (ns)", thermal[:, 0] * 1e9)
show("thermal mean, no noise in pulse A, B, C (ns)", thermal[:, 1] * 1e9)
show("time, angle-dependent efficiency A, B, C (ns)", times_angular * 1e9)
show("rough I/Ic where first non-uniform mode grows, no dipolar fields", nonuniform_ratio, 2)
show("resistance-area product (ohm um2)", resistance_area * 1e12, 1)
show("parallel resistance (kohm)", resistance / 1e3, 2)
show("voltage, parallel A, B, C (V)", voltages)
show("voltage, antiparallel (zero-bias TMR, upper estimate) A, B, C (V)", voltages * (1 + tmr))
show("rough steady heating, parallel A, B, C (K)", heating, 1)
show("rough steady heating, antiparallel (zero-bias TMR, upper estimate) A, B, C (K)", heating * (1 + tmr), 1)
print("checks complete")
```

Output:

```
diameter, thickness (nm): 20.0, 2.0
magnetization (kA/m): 1000
anisotropy field (mT): 500
temperature (K): 300
polarization, efficiency: 0.6000, 0.4412
gamma (1e11 rad/(s T)): 1.7609
barrier (eV): 0.9804
barrier / kT: 37.92
start angle (deg): 9.30
time unit 1/(gamma Bk) (ps): 11.358
Cases A, B, C = reference, same current, same ratio
damping A, B, C: 0.010, 0.005, 0.005
critical current A, B, C (uA): 21.64, 10.82, 10.82
current A, B, C (uA): 30.29, 30.29, 15.15
I/Ic A, B, C: 1.40, 2.80, 1.40
current density A, B, C (MA/cm2): 9.64, 9.64, 4.82
torque field b A, B, C (mT): 7.00, 7.00, 3.50
damping field alpha*Bk A, B, C (mT): 5.00, 2.50, 2.50
net field A, B, C (mT): 2.00, 4.50, 1.00
time, full equation A, B, C (ns): 4.8679, 2.7938, 9.7351
time, closed form A, B, C (ns): 4.8679, 2.7938, 9.7351
time, small-angle form A, B, C (ns): 4.8281, 2.7920, 9.6554
time ratios B/A, C/A: 0.5739, 1.9999
charge A, B, C (fC): 147.46, 84.63, 147.45
energy at parallel resistance A, B, C (fJ): 42.66, 24.48, 21.33
zero-damping floor at current of A (ns): 2.0353
Scan: damping, time at current of A (ns), time at I/Ic of A (ns)
  0.0025, 2.346, 19.470
  0.0050, 2.794, 9.735
  0.0075, 3.507, 6.490
  0.0100, 4.868, 4.868
  0.0130, 11.173, 3.745
deep end point: distance from -z (rad): 0.0010
deep end point: torque field (mT): 50.0
deep end point: time at damping 0.010, 0.005 (ns): 1.0996, 1.1219
Noise test: damping, simulated mean, std error, formula (reduced time)
  0.05, 73.36, 0.49, 72.97
  0.10, 36.95, 0.25, 36.76
thermal mean, noise in pulse A, B, C (ns): 4.134, 2.878, 8.267
thermal mean, no noise in pulse A, B, C (ns): 5.656, 3.144, 11.310
time, angle-dependent efficiency A, B, C (ns): 4.452, 2.581, 8.903
rough I/Ic where first non-uniform mode grows, no dipolar fields: 3.03
resistance-area product (ohm um2): 3.0
parallel resistance (kohm): 9.55
voltage, parallel A, B, C (V): 0.289, 0.289, 0.145
voltage, antiparallel (zero-bias TMR, upper estimate) A, B, C (V): 0.615, 0.615, 0.307
rough steady heating, parallel A, B, C (K): 26.4, 26.4, 6.6
rough steady heating, antiparallel (zero-bias TMR, upper estimate) A, B, C (K): 56.1, 56.1, 14.0
checks complete
```
